# Does Ehrenfest light–matter dynamics reproduce spontaneous decay?: a program that tests the result

```python
"""
Result under test: for weak coupling, short field memory and frequency shifts
small compared with w0, Ehrenfest dynamics of a two-level emitter in an
initially empty classical field obeys dPe/dt = -Gamma*|rho_eg|^2, averaged
over an optical period. For a pure state this is
-Gamma*Pg*Pe (a logistic curve), while QED gives dPe/dt = -Gamma*Pe.
Pe, Pg: upper and lower populations; rho_eg: emitter coherence;
Gamma: QED decay rate; w0: transition frequency; g: mode coupling;
a: mode amplitudes; sx, sy, sz: Bloch vector, with Pe = (1+sz)/2.
Hamiltonian: w0*sigma_z/2 + sum w a^+a - sum g (a+a^+) sigma_x.
The Ehrenfest run uses all of it; the QED run keeps only the rotating-wave
part of the coupling.
Atomic units for hydrogen; the mode model uses units with w0 = 1.
The hydrogen values are for a fixed nucleus. The Ehrenfest times in ns also
assume a mode cutoff well below 1/a0 (a0: Bohr radius), which keeps the
frequency shift small; the flat-band mode model does not test this.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# ---------- free-space mode strength from an explicit lattice sum ----------
n_max, n_low = 60, 40
n = np.arange(-n_max, n_max + 1)
nx2 = (n**2)[:, None, None]
ny2 = (n**2)[None, :, None]
nz2 = (n**2)[None, None, :]
n2 = nx2 + ny2 + nz2
shell = (n2 > n_low**2) & (n2 <= n_max**2)
# Two polarizations together contribute 1 - kz^2/k^2 for a dipole along z.
transverse = 1.0 - nz2 / np.maximum(n2, 1)
# Box of side 1 and c = 1: Gamma/d^2 = 2 pi * sum (2 pi w) e_z^2 delta(w-w0).
omega_box = 2 * np.pi * np.sqrt(n2[shell])
lattice_sum = np.sum(4 * np.pi**2 * omega_box * transverse[shell])
k_low, k_high = 2 * np.pi * n_low, 2 * np.pi * n_max
formula_sum = quad(lambda w: 4 * w**3 / 3, k_low, k_high)[0]
lattice_ratio = lattice_sum / formula_sum
assert abs(lattice_ratio - 1) < 0.01  # surface roughness of the lattice shell

# ---------- hydrogen 2p_z -> 1s ----------
c_au = 1 / const.alpha
time_au = const.physical_constants["atomic unit of time"][0]


def radial_1s(r):
    return 2 * np.exp(-r)


def radial_2p(r):
    return r * np.exp(-r / 2) / (2 * np.sqrt(6))


d_h = quad(lambda r: radial_1s(r) * radial_2p(r) * r**3, 0, 60)[0] / np.sqrt(3)
assert abs(d_h - 128 * np.sqrt(2) / 243) < 1e-7
w_h = 0.5 * (1 - 1 / 4)
gamma_h = 4 * w_h**3 * d_h**2 / (3 * c_au**3)
life_ns = time_au / gamma_h * 1e9

# Larmor power of the oscillating mean dipole, by finite differences.
pe_test = 0.7
period = 2 * np.pi / w_h
t_cycle = np.arange(400) * period / 400
h = period / 2000


def mean_dipole(t):
    return 2 * d_h * np.sqrt(pe_test * (1 - pe_test)) * np.cos(w_h * t)


accel = (mean_dipole(t_cycle + h) - 2 * mean_dipole(t_cycle)
         + mean_dipole(t_cycle - h)) / h**2
larmor = np.mean(2 * accel**2 / (3 * c_au**3))
larmor_ratio = larmor / (w_h * gamma_h * pe_test * (1 - pe_test))
assert abs(larmor_ratio - 1) < 1e-4

# ---------- one discrete set of modes, used for both theories ----------
w0, gamma, n_modes, band = 1.0, 0.005, 720, 2.0
dw = band / n_modes
w = (np.arange(n_modes) + 0.5) * dw
g = np.sqrt(gamma * dw / (2 * np.pi))
dt, n_steps = 0.1, 20000
times = dt * np.arange(n_steps + 1)
x = gamma * times
assert times[-1] < 2 * np.pi / dw  # stop before the field returns

# ---------- Ehrenfest propagation, no rotating-wave approximation ----------
# Five pure states and one mixed state (Bloch length 0.8), run side by side.
p0 = np.array([0.05, 0.5, 0.9, 0.99, 1.0, 0.8])
length = np.array([1.0, 1.0, 1.0, 1.0, 1.0, 0.8])
sz = 2 * p0 - 1
s_plus = np.sqrt(np.maximum(length**2 - sz**2, 0)).astype(complex)  # sx + i sy
a = np.zeros((len(p0), n_modes), complex)
energy_start = w0 * sz / 2
pop = np.empty((n_steps + 1, len(p0)))
pop[0] = p0
half_field, half_atom = np.exp(-0.5j * w * dt), np.exp(0.5j * w0 * dt)
full_field, full_atom = half_field**2, half_atom**2
a *= half_field
s_plus *= half_atom
for step in range(1, n_steps + 1):
    # Exact coupling step: sx and Re(a) are both constant during it.
    force = 2 * g * a.real.sum(axis=1)
    sx, sy = s_plus.real.copy(), s_plus.imag.copy()
    angle = -2 * force * dt
    cos_a, sin_a = np.cos(angle), np.sin(angle)
    s_plus = sx + 1j * (sy * cos_a - sz * sin_a)
    sz = sz * cos_a + sy * sin_a
    a += (1j * g * dt * sx)[:, None]
    pop[step] = (1 + sz) / 2
    # Exact free motion of field and emitter.
    a *= full_field
    s_plus *= full_atom
a *= half_field.conj()
s_plus *= np.conj(half_atom)
force = 2 * g * a.real.sum(axis=1)
energy_end = w0 * sz / 2 + (np.abs(a)**2 @ w) - force * s_plus.real
energy_drift = np.max(np.abs(energy_end - energy_start))
assert energy_drift < 1e-4

# ---------- comparison with the derived laws ----------
low = (1 - length) / 2
y0 = (p0 - low) / length
law = low + length / (1 + (1 - y0) / y0 * np.exp(np.outer(x, length)))
deviation = np.max(np.abs(pop - law), axis=0)
# Corrections are of relative order gamma/w0 and gamma/band.
assert np.all(deviation < 0.01)
exp_gap = np.max(np.abs(pop[:, 2] - p0[2] * np.exp(-x)))
assert exp_gap > 0.2  # the exponential law clearly fails for Pe(0) = 0.9
assert abs(pop[-1, 5] - low[5]) < 0.01

# ---------- QED: diagonalization in the one-excitation sector ----------
ham = np.diag(np.concatenate(([w0], w)))
ham[0, 1:] = ham[1:, 0] = -g
levels, vectors = np.linalg.eigh(ham)


def excited_start(t):
    return vectors @ (np.exp(-1j * levels * t) * vectors[0])


sample_x = np.linspace(0, 10, 201)
survival = np.array([abs(excited_start(s / gamma)[0])**2 for s in sample_x])
qed_dev = np.max(np.abs(survival - np.exp(-sample_x)))
assert qed_dev < 0.01

# Energy flow: exact correlator against its mean-field factorization.
pe_init = 0.9
t_flow, dh = 1 / gamma, 0.01
amp = np.sqrt(pe_init) * excited_start(t_flow)
amp_g0 = np.sqrt(1 - pe_init)
flow_exact = pe_init * (abs(excited_start(t_flow + dh)[0])**2
                        - abs(excited_start(t_flow - dh)[0])**2) / (2 * dh)
mean_sigma_plus = np.conj(amp[0]) * amp_g0
mean_a = np.conj(amp_g0) * amp[1:]
flow_factorized = -2 * g * np.sum((mean_sigma_plus * mean_a).imag)
flow_ratio = flow_factorized / flow_exact
qed_rate = -flow_exact / abs(amp[0])**2 / gamma
assert abs(flow_ratio - (1 - pe_init)) < 1e-4
assert abs(qed_rate - 1) < 0.02

# ---------- printed results ----------
print("HYDROGEN 2p_z -> 1s")
print(f"transition frequency = {w_h:.4f} hartree")
print(f"transition dipole = {d_h:.5f} a.u.")
print(f"speed of light = {c_au:.3f} a.u.")
print(f"Gamma = {gamma_h:.4e} a.u. = {gamma_h / time_au:.4e} s^-1")
print(f"Gamma/w0 = {gamma_h / w_h:.3e}")
print(f"QED lifetime 1/Gamma = {life_ns:.4f} ns")
print(f"lattice mode sum / formula = {lattice_ratio:.5f}")
print(f"Larmor power / (w0 Gamma Pe Pg) = {larmor_ratio:.6f}")
print("MODE MODEL (units with w0 = 1)")
print(f"Gamma = {gamma}, modes = {n_modes}, band = 0 to {band}")
print(f"time step = {dt}, end time = {times[-1]:.0f}")
print(f"field return time = {2 * np.pi / dw:.0f}")
print(f"largest Ehrenfest energy drift = {energy_drift:.1e}")
print(f"largest |QED survival - exp(-Gamma t)| = {qed_dev:.4f}")
print("largest |Ehrenfest - derived law|, by start:")
for j in range(len(p0)):
    print(f"  Pe(0)={p0[j]:.2f}, Bloch length={length[j]:.1f}:"
          f" {deviation[j]:.4f}")
print(f"largest |Ehrenfest - exponential|, Pe(0)=0.90: {exp_gap:.3f}")

print("START Pe(0)=0.99: populations and local Ehrenfest rate")
print("Gamma t | Ehrenfest | logistic | QED | rate/Gamma | mean Pg")
half = int(round(3 * 2 * np.pi / w0 / dt))  # three optical periods
for s in range(1, 9):
    i = int(round(s / gamma / dt))
    window = pop[i - half:i + half + 1, 3]
    rate = -np.log(window[-1] / window[0]) / (2 * half * dt) / gamma
    pg_mean = 1 - np.mean(window)
    assert abs(rate - pg_mean) < 0.02
    qed_pop = p0[3] * abs(excited_start(s / gamma)[0])**2
    print(f"  {s} | {pop[i, 3]:.4f} | {law[i, 3]:.4f} | {qed_pop:.4f}"
          f" | {rate:.4f} | {pg_mean:.4f}")

print("TIME TO FALL TO Pe(0)/e (QED: Gamma t = 1)")
print("Pe(0) | Gamma t simulated | Gamma t formula | hydrogen, ns")
for j in range(4):
    simulated = x[np.argmax(pop[:, j] < p0[j] / np.e)]
    formula = np.log((np.e - p0[j]) / (1 - p0[j]))
    assert abs(simulated - formula) < 0.05
    print(f"  {p0[j]:.2f} | {simulated:.3f} | {formula:.3f}"
          f" | {formula * life_ns:.3f}")
peak_sim = x[np.argmax(pop[:, 3] < 0.5)]
peak_formula = np.log(p0[3] / (1 - p0[3]))
assert abs(peak_sim - peak_formula) < 0.05
print("EMISSION PEAK (Pe = 1/2), Pe(0)=0.99")
print(f"Gamma t simulated = {peak_sim:.3f}, formula = {peak_formula:.3f}")
print(f"hydrogen delay = {peak_formula * life_ns:.3f} ns")
print("SPECIAL STARTS, Ehrenfest at Gamma t = 10")
print(f"Pe(0)=1: final Pe = {pop[-1, 4]:.4f}")
print(f"mixed, Pe(0)=0.80: final Pe = {pop[-1, 5]:.4f}")
print(f"smaller eigenvalue of mixed state = {low[5]:.4f}")
print("ROTATING-WAVE QED STATE at Gamma t = 1, Pe(0)=0.90")
print(f"QED decay rate / Gamma = {qed_rate:.4f}")
print(f"factorized flow / exact flow = {flow_ratio:.5f}")
print("tests ok")
```

Printed output:

```
HYDROGEN 2p_z -> 1s
transition frequency = 0.3750 hartree
transition dipole = 0.74494 a.u.
speed of light = 137.036 a.u.
Gamma = 1.5162e-08 a.u. = 6.2683e+08 s^-1
Gamma/w0 = 4.043e-08
QED lifetime 1/Gamma = 1.5953 ns
lattice mode sum / formula = 0.99913
Larmor power / (w0 Gamma Pe Pg) = 0.999998
MODE MODEL (units with w0 = 1)
Gamma = 0.005, modes = 720, band = 0 to 2.0
time step = 0.1, end time = 2000
field return time = 2262
largest Ehrenfest energy drift = 2.7e-06
largest |QED survival - exp(-Gamma t)| = 0.0029
largest |Ehrenfest - derived law|, by start:
  Pe(0)=0.05, Bloch length=1.0: 0.0003
  Pe(0)=0.50, Bloch length=1.0: 0.0016
  Pe(0)=0.90, Bloch length=1.0: 0.0023
  Pe(0)=0.99, Bloch length=1.0: 0.0039
  Pe(0)=1.00, Bloch length=1.0: 0.0000
  Pe(0)=0.80, Bloch length=0.8: 0.0014
largest |Ehrenfest - exponential|, Pe(0)=0.90: 0.469
START Pe(0)=0.99: populations and local Ehrenfest rate
Gamma t | Ehrenfest | logistic | QED | rate/Gamma | mean Pg
  1 | 0.9734 | 0.9733 | 0.3648 | 0.0266 | 0.0266
  2 | 0.9311 | 0.9305 | 0.1340 | 0.0686 | 0.0690
  3 | 0.8332 | 0.8313 | 0.0492 | 0.1667 | 0.1672
  4 | 0.6470 | 0.6445 | 0.0181 | 0.3534 | 0.3526
  5 | 0.4031 | 0.4001 | 0.0066 | 0.5955 | 0.5967
  6 | 0.1993 | 0.1970 | 0.0024 | 0.8032 | 0.8010
  7 | 0.0833 | 0.0828 | 0.0009 | 0.9199 | 0.9164
  8 | 0.0324 | 0.0321 | 0.0003 | 0.9672 | 0.9676
TIME TO FALL TO Pe(0)/e (QED: Gamma t = 1)
Pe(0) | Gamma t simulated | Gamma t formula | hydrogen, ns
  0.05 | 1.032 | 1.033 | 1.648
  0.50 | 1.490 | 1.490 | 2.377
  0.90 | 2.909 | 2.900 | 4.627
  0.99 | 5.168 | 5.152 | 8.220
EMISSION PEAK (Pe = 1/2), Pe(0)=0.99
Gamma t simulated = 4.607, formula = 4.595
hydrogen delay = 7.331 ns
SPECIAL STARTS, Ehrenfest at Gamma t = 10
Pe(0)=1: final Pe = 1.0000
mixed, Pe(0)=0.80: final Pe = 0.1019
smaller eigenvalue of mixed state = 0.1000
ROTATING-WAVE QED STATE at Gamma t = 1, Pe(0)=0.90
QED decay rate / Gamma = 0.9990
factorized flow / exact flow = 0.10000
tests ok
```
